# Cube-Root Expansion of an Ion Sheath after a High-Voltage Step: test program

```python
"""
Result under test: after a sudden voltage step V0 a planar ion sheath grows as
    s(t) = s0 * (1 + 2*omega_pi*t/3)**(1/3)
when the ion current follows Child's law quasi-statically and Bohm inflow is
neglected.
s0: matrix-sheath width; omega_pi: ion plasma frequency; n0: plasma density;
u0: speed of an ion after falling through V0; uB: Bohm speed.
The independent check follows cold ion sheets by Newton's law, at fixed
voltage, without assuming Child's law. Its units are s0 = 1, omega_pi = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def cube_root_law(scaled_time):
    return (1.0 + 2.0 * scaled_time / 3.0) ** (1.0 / 3.0)


def sheet_model(end_time, spacing, step, rise_time=0.0):
    """Return times, edge positions, collected doses, labels, positions, lo, hi.

    The label of a sheet is its initial distance from the target. The field on
    it is the charge between it and the edge. The edge is fixed by the voltage,
    which is the first moment of the charge inside the sheath.
    """
    count = int(np.ceil(end_time / step))
    largest_label = (1.0 + end_time) ** (1.0 / 3.0) + 1.5
    labels = (np.arange(int(largest_label / spacing)) + 0.5) * spacing
    position = labels.copy()
    velocity = np.zeros_like(labels)
    edge = 0.0 if rise_time else 1.0
    lo, hi = 0, int(edge / spacing + 0.5)
    edges = np.empty(count + 1)
    doses = np.zeros(count + 1)
    edges[0] = edge
    for k in range(count):
        kick = step if k else 0.5 * step
        velocity[lo:hi] -= (edge - labels[lo:hi]) * kick
        position[lo:hi] += velocity[lo:hi] * step
        while position[lo] <= 0.0:
            lo += 1
        voltage = min(1.0, (k + 1) * step / rise_time) if rise_time else 1.0
        lost_moment = 0.5 * (lo * spacing) ** 2
        lost_moment += spacing * (labels[lo:hi] - position[lo:hi]).sum()
        edge = np.sqrt(voltage + 2.0 * lost_moment)
        hi = max(hi, int(edge / spacing + 0.5))
        edges[k + 1] = edge
        gap = position[lo + 1] - position[lo]
        doses[k + 1] = labels[lo] - position[lo] * spacing / gap
    times = step * np.arange(count + 1)
    return times, edges, doses, labels, position, lo, hi


# Example inputs: rough typical values for nitrogen plasma immersion implantation
e, eps0, kB = const.e, const.epsilon_0, const.k
V0 = 20e3
n0 = 1e16
Te = 2.0
ion_mass = 2 * 14.007 * const.atomic_mass
t_main = 1e-6
rise = 50e-9
pressure = 0.2e-3 * const.torr
gas_temperature = 300.0
cross_section = 3e-19
target_radius = 0.15
secondary_yield = 3.0

s0 = np.sqrt(2 * eps0 * V0 / (e * n0))
omega_pi = np.sqrt(e**2 * n0 / (eps0 * ion_mass))
u0 = np.sqrt(2 * e * V0 / ion_mass)
uB = np.sqrt(e * Te / ion_mass)
debye = np.sqrt(eps0 * Te / (e * n0))
assert abs(u0 / (s0 * omega_pi) - 1) < 1e-12

# Matrix sheath with Boltzmann electrons retained, in Debye units
eta0 = V0 / Te


def reach_wall(x, y):
    return y[0] - eta0


reach_wall.terminal = True
matrix = solve_ivp(lambda x, y: [y[1], 1 - np.exp(-y[0])], (0, 1000),
                   [1e-3, 1e-3], events=reach_wall, rtol=1e-9, atol=1e-11)
uncovered = matrix.y_events[0][0][1] * debye
matrix_shift = uncovered / s0 - 1
assert abs(matrix_shift + Te / (2 * V0)) < 1e-5

# Child boundary problem: potential unit V0, speed unit u0, unit scaled current
phi_start = 1e-10


def child_equations(x, y):
    root = np.sqrt(max(y[0], phi_start))
    return [y[1], 1 / root, 1 / root]


def full_drop(x, y):
    return y[0] - 1.0


full_drop.terminal = True
child = solve_ivp(child_equations, (0, 2), [phi_start, 0, 0],
                  events=full_drop, first_step=1e-9, rtol=1e-9, atol=1e-13)
child_width = child.t_events[0][0]
child_constant = child_width**2
transit_factor = child.y_events[0][0][2] / child_width
# The small nonzero starting potential limits the accuracy to a few 1e-5
assert abs(child_constant - 4 / 9) < 1e-4
assert abs(transit_factor - 3) < 3e-4


# Sheath equation in SI units, using the numerically found Child constant
def edge_speed(width, inflow):
    current = child_constant * eps0 * V0 * u0 / width**2
    return current / (e * n0) - inflow


table_times = np.array([0.1e-6, 0.3e-6, 1e-6, 3e-6])
options = dict(t_eval=table_times, rtol=1e-9, atol=1e-12)
plain = solve_ivp(lambda t, y: [edge_speed(y[0], 0)], (0, 3e-6), [s0], **options).y[0]
with_bohm = solve_ivp(lambda t, y: [edge_speed(y[0], uB)], (0, 3e-6), [s0], **options).y[0]
law_table = s0 * cube_root_law(omega_pi * table_times)
assert np.max(np.abs(plain / law_table - 1)) < 1e-4

# Implicit solution with Bohm inflow
s_c = s0 * np.sqrt(2 * u0 / (9 * uB))


def bohm_clock(sigma):
    return np.arctanh(sigma) - sigma


bohm_formula = np.array([
    s_c * brentq(lambda z: bohm_clock(z) - bohm_clock(s0 / s_c) - uB * t / s_c,
                 s0 / s_c, 1 - 1e-12) for t in table_times])
assert np.max(np.abs(bohm_formula / with_bohm - 1)) < 1e-4

# Cold ion sheets: long run
times, edges, doses, _, _, _, _ = sheet_model(1080.0, 0.0005, 0.02)


def edge_at(t):
    return np.interp(t, times, edges)


def dose_at(t):
    return np.interp(t, times, doses)


early_ratio = (edge_at(0.1) - 1) / (0.1**2 / 4)
assert abs(early_ratio - 1) < 0.02

# Separation of neighbouring ions, including those that entered after the step
tt, ee, _, labels, pos, lo, hi = sheet_model(3.0, 0.0005, 0.01)
stretch = np.diff(pos[lo:hi]) / 0.0005
middle = 0.5 * (labels[lo:hi - 1] + labels[lo + 1:hi])
age = tt[-1] - np.interp(middle, ee, tt)
assert np.all(stretch > 0)
# Discrete entry times limit the agreement to about half a time step
assert np.max(np.abs(stretch / (1 + age**2 / 2) - 1)) < 0.01


# Late growth: excess of s^3 over 2t/3, per unit s, extrapolated to large s
def excess_slope(t1, t2):
    a, b = edge_at(t1), edge_at(t2)
    return (b**3 - a**3 - 2 * (t2 - t1) / 3) / (b - a), 1 / (a * b)


k1, q1 = excess_slope(180, 500)
k2, q2 = excess_slope(500, 1080)
late_slope = k2 - (k1 - k2) * q2 / (q1 - q2)
# Unextrapolated higher orders in 1/s^2 set this tolerance
assert abs(late_slope - 0.8) < 0.05
late_offset = edge_at(1080)**3 - 0.8 * edge_at(1080) - 720

deviation_100 = cube_root_law(100) / edge_at(100) - 1
deviation_1080 = cube_root_law(1080) / edge_at(1080) - 1
assert abs(deviation_1080) < 0.01
assert abs(deviation_1080) < abs(deviation_100) < 0.05
content = (edge_at(1080) - dose_at(1080)) * edge_at(1080)
assert abs(content / (2 / 3) - 1) < 0.02
wall_flux = (dose_at(102) - dose_at(98)) / 4
flux_ratio = wall_flux * 9 * edge_at(100)**2 / 2
flux_prediction = 1 + 14 / (15 * edge_at(100)**2)
# The omitted next order is proportional to 1/s^4
assert abs(flux_ratio - flux_prediction) < 0.02

# Worked numbers and size of neglected effects. The Bohm-inflow figures assume
# inflow from the start; for plasma initially at rest it is absent at these times
tau = omega_pi * t_main
s_main = s0 * cube_root_law(tau)
speed_main = 2 * u0 * s0**2 / (9 * s_main**2)
current_main = e * n0 * speed_main
sheet_table = s0 * edge_at(omega_pi * table_times)
sheet_main = s0 * edge_at(tau)
wall_current = e * n0 * u0 * (dose_at(tau + 0.5) - dose_at(tau - 0.5))
coarse = sheet_model(tau + 1, 0.001, 0.04)
numerical_shift = np.interp(tau, coarse[0], coarse[1]) / edge_at(tau) - 1
assert abs(numerical_shift) < 1e-3
ramped = sheet_model(tau + 1, 0.0005, 0.01, omega_pi * rise)
ramp_shift = np.interp(tau, ramped[0], ramped[1]) / edge_at(tau) - 1
mean_free_path = kB * gas_temperature / (pressure * cross_section)
relative = np.abs(cube_root_law(times) / edges - 1)
worst = np.argmax(relative)

print(f"voltage V0 = {V0/1e3:.1f} kV; density n0 = {n0/1e6:.2e} cm^-3")
print(f"ion mass = {ion_mass/const.atomic_mass:.3f} u; Te = {Te:.1f} eV")
print(f"matrix width s0 = {s0*1e3:.3f} mm")
print(f"omega_pi = {omega_pi:.4e} s^-1; 1/omega_pi = {1e9/omega_pi:.2f} ns")
print(f"full-drop ion speed u0 = {u0/1e3:.2f} km/s; Bohm speed = {uB/1e3:.3f} km/s")
print(f"numerical Child constant = {child_constant:.5f} (dimensionless)")
print(f"numerical transit time * u0/s = {transit_factor:.4f} (dimensionless)")
print(f"main time = {t_main*1e6:.2f} us; omega_pi*t = {tau:.3f}")
print(f"law: s/s0 = {s_main/s0:.4f}; s = {s_main*1e3:.2f} mm")
print(f"law: edge speed = {speed_main/1e3:.3f} km/s")
print(f"law: current density = {current_main/10:.3f} mA/cm^2")
print(f"Child transit time at main time = {3*s_main/u0*1e6:.3f} us")
print(f"transit time / expansion time = {2*s0**2/(3*s_main**2):.4f}")
print("widths in mm: law / ion sheets / law with Bohm inflow")
for t, a, b, c in zip(table_times, law_table, sheet_table, with_bohm):
    print(f"  t = {t*1e6:.1f} us: {a*1e3:.2f} / {b*1e3:.2f} / {c*1e3:.2f}")
print(f"law minus sheets at main time = {100*(s_main/sheet_main-1):.2f} %")
print(f"largest law-sheet difference = {100*relative[worst]:.2f} %")
print(f"  occurs at omega_pi*t = {times[worst]:.2f}")
print(f"law minus sheets at omega_pi*t=100: {100*deviation_100:.3f} %")
print(f"law minus sheets at omega_pi*t=1080: {100*deviation_1080:.3f} %")
print(f"early growth / (t^2/4) at omega_pi*t=0.1: {early_ratio:.4f}")
print(f"late excess slope = {late_slope:.4f} (theory {4/5:.4f})")
print(f"s^3-0.8s-2t/3 at omega_pi*t=1080: {late_offset:.3f} (scaled)")
print(f"late sheath content times s = {content:.4f} (theory {2/3:.4f})")
print(f"wall/Child current at omega_pi*t=100: {flux_ratio:.4f}")
print(f"  first-order prediction = {flux_prediction:.4f}")
print(f"sheet wall current at main time = {wall_current/10:.3f} mA/cm^2")
print(f"sheet dose at main time = {n0*s0*dose_at(tau)/1e4:.3e} cm^-2")
print(f"integrated law dose = {n0*(s_main-s0)/1e4:.3e} cm^-2")
print(f"initial matrix dose n0*s0 = {n0*s0/1e4:.3e} cm^-2")
print(f"sheet-model coarse-grid width shift = {100*numerical_shift:.4f} %")
print(f"Bohm balance width s_c = {s_c*1e3:.2f} mm")
print(f"Bohm speed / law edge speed = {uB/speed_main:.3f}")
print(f"width shift at main time if Bohm inflow is assumed = {100*(with_bohm[2]/s_main-1):.2f} %")
print(f"{rise*1e9:.0f} ns linear rise: width shift = {100*ramp_shift:.2f} %")
print(f"pressure = {pressure/const.torr*1e3:.2f} mTorr; gas T = {gas_temperature:.0f} K")
print(f"rough collision cross-section = {cross_section*1e4:.1e} cm^2")
print(f"mean free path = {mean_free_path*1e3:.0f} mm; s/path = {s_main/mean_free_path:.3f}")
print(f"target radius = {target_radius*1e3:.0f} mm; s/radius = {s_main/target_radius:.3f}")
print(f"rough secondary yield = {secondary_yield:.1f} electrons/ion")
print(f"secondary charge scale = {secondary_yield*np.sqrt(const.m_e/ion_mass):.4f}")
print(f"Debye length = {debye*1e3:.4f} mm")
print(f"electron-temperature shift of matrix charge = {100*matrix_shift:.4f} %")
print(f"omega_pi/omega_pe = {np.sqrt(const.m_e/ion_mass):.5f}")
print(f"initial surface field = {2*V0/s0/1e8:.4f} MV/cm")
print("all tests passed")
```

Output:

```
voltage V0 = 20.0 kV; density n0 = 1.00e+10 cm^-3
ion mass = 28.014 u; Te = 2.0 eV
matrix width s0 = 14.868 mm
omega_pi = 2.4965e+07 s^-1; 1/omega_pi = 40.06 ns
full-drop ion speed u0 = 371.17 km/s; Bohm speed = 2.625 km/s
numerical Child constant = 0.44446 (dimensionless)
numerical transit time * u0/s = 2.9999 (dimensionless)
main time = 1.00 us; omega_pi*t = 24.965
law: s/s0 = 2.6033; s = 38.71 mm
law: edge speed = 12.171 km/s
law: current density = 1.950 mA/cm^2
Child transit time at main time = 0.313 us
transit time / expansion time = 0.0984
widths in mm: law / ion sheets / law with Bohm inflow
  t = 0.1 us: 20.61 / 21.07 / 20.41
  t = 0.3 us: 27.01 / 27.82 / 26.47
  t = 1.0 us: 38.71 / 39.57 / 37.08
  t = 3.0 us: 55.11 / 55.86 / 50.48
law minus sheets at main time = -2.19 %
largest law-sheet difference = 4.37 %
  occurs at omega_pi*t = 0.44
law minus sheets at omega_pi*t=100: -1.152 %
law minus sheets at omega_pi*t=1080: -0.290 %
early growth / (t^2/4) at omega_pi*t=0.1: 0.9946
late excess slope = 0.7999 (theory 0.8000)
s^3-0.8s-2t/3 at omega_pi*t=1080: 0.112 (scaled)
late sheath content times s = 0.6691 (theory 0.6667)
wall/Child current at omega_pi*t=100: 1.0582
  first-order prediction = 1.0549
sheet wall current at main time = 2.149 mA/cm^2
sheet dose at main time = 3.568e+10 cm^-2
integrated law dose = 2.384e+10 cm^-2
initial matrix dose n0*s0 = 1.487e+10 cm^-2
sheet-model coarse-grid width shift = -0.0006 %
Bohm balance width s_c = 83.35 mm
Bohm speed / law edge speed = 0.216
width shift at main time if Bohm inflow is assumed = -4.20 %
50 ns linear rise: width shift = -0.96 %
pressure = 0.20 mTorr; gas T = 300 K
rough collision cross-section = 3.0e-15 cm^2
mean free path = 518 mm; s/path = 0.075
target radius = 150 mm; s/radius = 0.258
rough secondary yield = 3.0 electrons/ion
secondary charge scale = 0.0133
Debye length = 0.1051 mm
electron-temperature shift of matrix charge = -0.0050 %
omega_pi/omega_pe = 0.00443
initial surface field = 0.0269 MV/cm
all tests passed
```
